# Kondo Screening Length and a Finite Lead: Asymptotics and First Corrections: a program that tests the result

```python
"""
Result under test: the Kondo screening length xi = hbar v/(kB TK), and what a
lead segment of length L does to the screening of a spin-1/2 quantum dot.
  v      Fermi velocity            TK     Kondo temperature
  Delta  level spacing of a closed segment, pi hbar v/L
  Gamma  half-width of the Kondo resonance (bulk value set to kB TK)
  Z      share of the unpaired moment left on the dot, 1/(1+Gamma L/(hbar v))
  r      reflection amplitude of a barrier at the far end of the segment
Off resonance means that the Fermi level lies midway between segment levels.
Z comes from a mean-field resonant-level picture and is an estimate.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def fermion_operators(count):
    """Annihilation matrices with the fermion signs built in."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign = np.diag([1.0, -1.0])
    result = []
    for mode in range(count):
        matrix = np.eye(1)
        for place in range(count):
            factor = sign if place < mode else (
                lower if place == mode else np.eye(2))
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]


def spin_of(pair):
    """Three spin components of a pair (up, down) of operators."""
    return [0.5 * sum(p[a, b] * pair[a].conj().T @ pair[b]
                      for a in range(2) for b in range(2)) for p in pauli]


# --- Second-order exchange: many-body diagonalization, three lead levels ---
lead_energies = [-1.0, 0.0, 2.0]
lead = fermion_operators(6)
site = [sum(lead[2 * n + s] for n in range(3)) for s in range(2)]
occupation = [c.T @ c for c in lead]
kinetic = sum(lead_energies[n] * (occupation[2 * n] + occupation[2 * n + 1])
              for n in range(3))
kinetic = np.kron(np.eye(2), kinetic)
exchange = sum(np.kron(0.5 * p, s) for p, s in zip(pauli, spin_of(site)))
electron_number = np.kron(np.ones(2), np.diag(sum(occupation)))
lead_sz = 0.5 * np.diag(sum(occupation[0::2]) - sum(occupation[1::2]))
total_sz = (np.kron([0.5, -0.5], np.ones(64)) + np.kron(np.ones(2), lead_sz))


def sector_energies(coupling, sz):
    keep = np.where((np.abs(electron_number - 3) < 1e-9)
                    & (np.abs(total_sz - sz) < 1e-9))[0]
    full = kinetic + coupling * exchange
    return np.linalg.eigvalsh(full[np.ix_(keep, keep)])


def triplet_minus_singlet(coupling):
    triplet = sector_energies(coupling, 1.0)[0]
    low = sector_energies(coupling, 0.0)[:2]
    return 2 * triplet - low.sum()


small = 0.01
second_order = (triplet_minus_singlet(small)
                + triplet_minus_singlet(-small)) / (2 * small**2)
second_order_formula = sum(1 / (2 * abs(e)) for e in lead_energies if e != 0)
assert abs(second_order - second_order_formula) < 2e-3
assert triplet_minus_singlet(small) > 0      # resonant level: singlet lowest

# --- Operator identity behind the mean-field decoupling ---
modes = fermion_operators(4)
dot_pair, site_pair = modes[:2], modes[2:]
product = sum(a @ b for a, b in zip(spin_of(dot_pair), spin_of(site_pair)))
bond = sum(f.T @ c for f, c in zip(dot_pair, site_pair))
n_dot = sum(f.T @ f for f in dot_pair)
n_site = sum(c.T @ c for c in site_pair)
decoupled = -0.5 * bond @ bond.T + 0.5 * n_dot - 0.25 * n_dot @ n_site
single = np.where(np.abs(np.diag(n_dot) - 1) < 1e-9)[0]
assert np.allclose(product[np.ix_(single, single)],
                   decoupled[np.ix_(single, single)])

# --- Infrared cutoff: discrete sum against thermal integral (Delta = 1) ---
terms = 200
discrete_log = np.sum(1 / (np.arange(terms) + 0.5))
equivalent_t = 1 / (2 * np.pi)


def thermal_kernel(x):
    return np.tanh(x / (2 * equivalent_t)) / x


thermal_log = (quad(thermal_kernel, 1e-12, 5)[0]
               + quad(thermal_kernel, 5, terms, limit=200)[0])
assert abs(discrete_log - thermal_log) < 1e-4
assert abs(discrete_log - np.log(terms)
           - np.euler_gamma - 2 * np.log(2)) < 1e-4

# --- Chain with hopping 1, hence velocity 2 at the band centre ---
sites = 600
chain = eigh_tridiagonal(np.zeros(sites), np.ones(sites - 1),
                         eigvals_only=True)
spacing = chain[sites // 2] - chain[sites // 2 - 1]
assert abs(spacing / (np.pi * 2 / sites) - 1) < 5e-3   # end effect 1/sites
for dot_hop in (0.03, 0.08, 0.2):
    hops = np.ones(sites)
    hops[0] = dot_hop
    energy, vector = eigh_tridiagonal(np.zeros(sites + 1), hops)
    dot_share = vector[0, np.argmin(np.abs(energy))]**2
    half_width = dot_hop**2                  # end-site density is 1/pi
    assert abs(dot_share - 1 / (1 + half_width * sites / 2)) < 1e-6

# --- Far-end barrier: recursive Green function against the formula ---
segment_sites = 2000
energies = np.linspace(-1.5, 1.5, 61) * np.pi * 2 / segment_sites


def relative_density(reflection, phase):
    return (1 - reflection**2) / (1 + reflection**2
                                  + 2 * reflection * np.cos(phase))


for weak_hop in (0.5, 0.8, 1.0):
    open_lead = (energies - 1j * np.sqrt(4 - energies**2)) / 2
    green = 1 / (energies - weak_hop**2 * open_lead)
    for _ in range(segment_sites - 1):
        green = 1 / (energies - green)
    reflection = (1 - weak_hop**2) / (1 + weak_hop**2)
    formula = relative_density(reflection, energies * segment_sites)
    assert np.max(np.abs(green.imag / open_lead.imag / formula - 1)) < 0.02


# --- Self-consistent resonance width in a closed segment, off resonance ---
def gap_sum(gamma, delta, count):
    """(pi/Gamma) sum E Z_E over the positive levels below count*delta."""
    bare = (np.arange(count) + 0.5) * delta
    level = bare.copy()
    for _ in range(60):
        level = bare + delta * np.arctan(gamma / level) / np.pi
    weight = 1 / (1 + np.pi * gamma / delta * (1 + (level / gamma)**2))
    return np.pi / gamma * np.sum(level * weight)


def box_width(delta, count=20000):
    """Width in a segment; delta and result in units of kB TK."""
    def mismatch(gamma):
        return gap_sum(gamma, delta, count) - np.log(count * delta)
    if mismatch(1e-7 * delta) <= 0:
        return 0.0
    return brentq(mismatch, 1e-7 * delta, 3.0)


assert abs(gap_sum(50.0, 1.0, 100000) - np.log(100000 / 50)) < 2e-3
critical_delta = 4 * np.exp(np.euler_gamma)
assert box_width(1.01 * critical_delta) == 0.0
assert box_width(0.99 * critical_delta) > 0.0

# --- Worked example: inputs ---
TK = 1.0                       # K
velocity = 2.5e5               # m/s
length = 1000.0                # nm
mass_ratio = 0.07
permittivity = 13.0
mobility = 1.0e6               # cm2/Vs
width = 30.0                   # nm
gate_distance = 100.0          # nm
temperature = 0.05             # K

kB = sc.k / sc.e               # eV/K
hbar_v = sc.hbar * velocity / sc.e * 1e9          # eV nm
xi = hbar_v / (kB * TK)
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
v_atomic = velocity / sc.physical_constants["atomic unit of velocity"][0]
tk_atomic = sc.k * TK / hartree
assert abs(v_atomic / tk_atomic * bohr * 1e9 / xi - 1) < 1e-7
Delta = np.pi * hbar_v / length
delta_ratio = Delta / (kB * TK)
T_star = Delta / (2 * np.pi * kB)
L_critical = np.pi * xi / critical_delta

# Direct mean-field diagonalization for the example's own segment
half_count = 200
ladder = (np.arange(-half_count, half_count) + 0.5) * delta_ratio


def diagonalize_dot(gamma):
    hop = np.sqrt(gamma * delta_ratio / np.pi)
    matrix = np.diag(np.concatenate(([0.0], ladder)))
    matrix[0, 1:] = matrix[1:, 0] = hop
    energy, vector = np.linalg.eigh(matrix)
    filled = energy < -1e-8
    bond_mean = np.sum(vector[0, filled] * vector[1:, filled].sum(axis=0))
    share = vector[0, np.argmin(np.abs(energy))]**2
    return -delta_ratio * bond_mean / hop, share


inverse_g = np.log(half_count * delta_ratio)
direct_width = brentq(lambda x: diagonalize_dot(x)[0] - inverse_g,
                      1e-4, 3.0, xtol=1e-7)
direct_share = diagonalize_dot(direct_width)[1]
example_width = box_width(delta_ratio)
Z_fixed = 1 / (1 + length / xi)
Z_box = 1 / (1 + example_width * length / xi)
assert abs(direct_share - Z_box) < 3e-3      # finite band: order Gamma/D

# --- Effects left out of the model ---
mass = mass_ratio * sc.m_e
fermi_energy = 0.5 * mass * velocity**2 / sc.e
k_fermi = mass * velocity / sc.hbar
k_step = np.pi / (length * 1e-9)


def band(k):
    return (sc.hbar * k)**2 / (2 * mass) / sc.e


curvature = (band(k_fermi + k_step) - 2 * band(k_fermi)
             + band(k_fermi - k_step)) / Delta
subband_gap = band(2 * np.pi / (width * 1e-9)) - band(np.pi / (width * 1e-9))
assert subband_gap > fermi_energy            # one open channel
capacitance = (2 * np.pi * sc.epsilon_0 * permittivity * length * 1e-9
               / np.arccosh(gate_distance / (width / 2)))
charging = sc.e / capacitance
free_path = velocity * mass * mobility * 1e-4 / sc.e * 1e9

print(f"Input TK: {TK:.1f} K")
print(f"Input Fermi velocity: {velocity:.2e} m/s")
print(f"Input segment length L: {length:.0f} nm")
print(f"Fermi velocity: {v_atomic:.5f} atomic units")
print(f"kB TK: {tk_atomic:.4e} hartree")
print(f"hbar v: {hbar_v:.5f} eV nm")
print(f"kB TK: {kB * TK:.4e} eV")
print(f"Screening length xi: {xi:.1f} nm = {10 * xi:.0f} angstrom")
print(f"L/xi: {length / xi:.4f} (no unit)")
print(f"TK at which xi equals L: {hbar_v / (kB * length):.3f} K")
print(f"Level spacing Delta: {Delta:.4e} eV = {Delta / kB:.3f} K")
print(f"Delta/(kB TK): {delta_ratio:.3f} (no unit)")
print(f"Equivalent cutoff temperature T*: {T_star:.3f} K")
print(f"Mean-field threshold length L_c: {L_critical:.1f} nm")
print(f"Self-consistent Gamma/(kB TK): {example_width:.4f} (no unit)")
print(f"Dot share Z, bulk Gamma: {Z_fixed:.3f} (no unit)")
print(f"Dot share Z, self-consistent: {Z_box:.3f} (no unit)")
print(f"Dot share Z, direct diagonalization: {direct_share:.3f} (no unit)")
for trial in (500.0, 2000.0, 5000.0, 20000.0):
    trial_width = box_width(np.pi * xi / trial)
    print(f"L = {trial:.0f} nm: Z bulk Gamma {1 / (1 + trial / xi):.3f}, "
          f"self-consistent {1 / (1 + trial_width * trial / xi):.3f}")
for transmission in (0.1, 0.9, 0.99, 1.0):
    amplitude = np.sqrt(1 - transmission)
    print(f"Barrier transmission {transmission:.2f}: relative density "
          f"min {relative_density(amplitude, 0.0):.3f}, "
          f"max {relative_density(amplitude, np.pi):.3f}")
print(f"Second-order coefficient, diagonalization: {second_order:.4f}")
print(f"Second-order coefficient, formula: {second_order_formula:.4f}")
print(f"Rough inputs: mass {mass_ratio:.2f} m_e, permittivity "
      f"{permittivity:.0f}, mobility {mobility:.0e} cm2/Vs")
print(f"Rough inputs: width {width:.0f} nm, gate distance "
      f"{gate_distance:.0f} nm, temperature {temperature:.2f} K")
print(f"Fermi energy in the channel: {fermi_energy:.5f} eV")
print(f"Second subband above the first: {subband_gap:.5f} eV")
print(f"Segment charging energy e^2/C: {charging:.2e} eV")
print(f"Charging energy/Delta: {charging / Delta:.2f} (no unit)")
print(f"Curvature, change of adjacent spacing: {100 * curvature:.2f} %")
print(f"Mean free path from mobility: {free_path:.0f} nm")
print(f"Thermal energy/Delta: {kB * temperature / Delta:.4f} (no unit)")
print(f"Thermal length hbar v/(kB T): {hbar_v / (kB * temperature):.0f} nm")
print("all good")
```

Running it gives:

```
Input TK: 1.0 K
Input Fermi velocity: 2.50e+05 m/s
Input segment length L: 1000 nm
Fermi velocity: 0.11428 atomic units
kB TK: 3.1668e-06 hartree
hbar v: 0.16455 eV nm
kB TK: 8.6173e-05 eV
Screening length xi: 1909.6 nm = 19096 angstrom
L/xi: 0.5237 (no unit)
TK at which xi equals L: 1.910 K
Level spacing Delta: 5.1696e-04 eV = 5.999 K
Delta/(kB TK): 5.999 (no unit)
Equivalent cutoff temperature T*: 0.955 K
Mean-field threshold length L_c: 842.1 nm
Self-consistent Gamma/(kB TK): 0.2061 (no unit)
Dot share Z, bulk Gamma: 0.656 (no unit)
Dot share Z, self-consistent: 0.903 (no unit)
Dot share Z, direct diagonalization: 0.902 (no unit)
L = 500 nm: Z bulk Gamma 0.792, self-consistent 1.000
L = 2000 nm: Z bulk Gamma 0.488, self-consistent 0.577
L = 5000 nm: Z bulk Gamma 0.276, self-consistent 0.292
L = 20000 nm: Z bulk Gamma 0.087, self-consistent 0.088
Barrier transmission 0.10: relative density min 0.026, max 37.974
Barrier transmission 0.90: relative density min 0.519, max 1.925
Barrier transmission 0.99: relative density min 0.818, max 1.222
Barrier transmission 1.00: relative density min 1.000, max 1.000
Second-order coefficient, diagonalization: 0.7499
Second-order coefficient, formula: 0.7500
Rough inputs: mass 0.07 m_e, permittivity 13, mobility 1e+06 cm2/Vs
Rough inputs: width 30 nm, gate distance 100 nm, temperature 0.05 K
Fermi energy in the channel: 0.01244 eV
Second subband above the first: 0.01791 eV
Segment charging energy e^2/C: 5.73e-04 eV
Charging energy/Delta: 1.11 (no unit)
Curvature, change of adjacent spacing: 2.08 %
Mean free path from mobility: 9950 nm
Thermal energy/Delta: 0.0083 (no unit)
Thermal length hbar v/(kB T): 38191 nm
all good
```
